# Choosing the wall-loss time for radicals between absorbing plates: a numerical check

```python
"""Lifetime of radicals diffusing between two partially absorbing plane walls.

Result under test: for equal walls the fundamental lifetime is
    tau = a^2/(D x^2),  x tan x = B,  B = s a/D,  0 < x < pi/2,
and the sum rule  tau_sum = L^2/(pi^2 D) + L/(2 s)  exceeds tau by a
relative error E with 0 < E < 0.0571 for every B.
Symbols: L = 2a gap width, D diffusion coefficient, gamma loss probability
per wall hit, vbar mean thermal speed, s = gamma vbar/(2(2-gamma)) wall
loss speed.  Scaled lifetimes are in units of a^2/D.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, j1
from scipy.sparse import csr_matrix, diags, identity, kron, vstack
from scipy.sparse.linalg import splu

PI = np.pi


def slab_root(B, mode=0):
    """Bracketed Newton root of x sin x - B cos x; returns root, steps."""
    lo, hi = mode * PI, mode * PI + PI / 2
    sign = (-1) ** mode
    x = (4 / PI**2 + 1 / B) ** -0.5 if mode == 0 else 0.5 * (lo + hi)
    for steps in range(1, 101):
        f = sign * (x * np.sin(x) - B * np.cos(x))
        slope = sign * ((1 + B) * np.sin(x) + x * np.cos(x))
        move = f / slope
        if abs(move) <= 1e-14 * x:
            return x, steps
        if f < 0:
            lo = x
        else:
            hi = x
        trial = x - move
        x = trial if lo < trial < hi else 0.5 * (lo + hi)
    raise RuntimeError("root search did not converge")


def wall_speed(gamma, vbar):
    return gamma * vbar / (2 * (2 - gamma))


# Galerkin matrices on -1 < z < 1 (z in units of a)
SIZE = 14
nodes, weights = np.polynomial.legendre.leggauss(40)
basis = [np.polynomial.legendre.Legendre.basis(j) for j in range(SIZE)]
values = np.array([p(nodes) for p in basis])
slopes = np.array([p.deriv()(nodes) for p in basis])
mass = (values * weights) @ values.T
stiff = (slopes * weights) @ slopes.T
left = np.array([p(-1.0) for p in basis])
right = np.array([p(1.0) for p in basis])
uniform = values @ weights


def slab_matrix(B_left, B_right):
    return (stiff + B_left * np.outer(left, left)
            + B_right * np.outer(right, right))


def slab_modes(B_left, B_right):
    return eigh(slab_matrix(B_left, B_right), mass)


def disk_rate(B):
    """Lowest radial eigenvalue y^2 of a disk of unit radius, Galerkin."""
    r, w = 0.5 * (nodes + 1), 0.5 * weights
    polys = [np.polynomial.legendre.Legendre.basis(2 * j) for j in range(7)]
    val = np.array([p(r) for p in polys])
    der = np.array([p.deriv()(r) for p in polys])
    edge = np.array([p(1.0) for p in polys])
    return eigh((der * w * r) @ der.T + B * np.outer(edge, edge),
                (val * w * r) @ val.T, eigvals_only=True)[0]


def disk_root(B):
    return brentq(lambda y: y * j1(y) - B * j0(y), 1e-9, 2.4048255)


def transport_lifetime(gamma, mfp, cells):
    """One-speed transport, isotropic scattering, diffuse wall return.

    Speed 1, half-gap 1, mean free path mfp; result in units of a^2/D."""
    g, w = np.polynomial.legendre.leggauss(4)
    g, w = 0.5 * (g + 1), 0.5 * w
    mu = np.concatenate([-g, g])
    mean = np.outer(np.ones(8), np.concatenate([w, w]) / 2)
    width = 2.0 / cells
    shape = (cells, cells + 1)
    difference = diags([-1.0, 1.0], [0, 1], shape=shape) / width
    average = diags([0.5, 0.5], [0, 1], shape=shape)
    back = -(1 - gamma) * np.outer(np.ones(4), w * g) / np.sum(w * g)
    first = csr_matrix(([1.0], ([0], [0])), shape=(1, cells + 1))
    last = csr_matrix(([1.0], ([0], [cells])), shape=(1, cells + 1))
    wall_l = kron(first, csr_matrix(np.hstack([back, np.eye(4)])))
    wall_r = kron(last, csr_matrix(np.hstack([np.eye(4), back])))
    bulk = (kron(difference, diags(mu))
            + kron(average, csr_matrix((np.eye(8) - mean) / mfp)))
    operator = vstack([wall_l, bulk, wall_r]).tocsc()
    storage = vstack([0 * wall_l, kron(average, identity(8)),
                      0 * wall_r]).tocsr()
    solver = splu(operator)
    f = np.ones(8 * (cells + 1))
    for _ in range(40):
        new = solver.solve(storage @ f)
        tau = new.sum() / f.sum()
        f = new / tau
    return tau * mfp / 3


# --- wall law: drifting Maxwellian, speeds in units of sqrt(2kT/m)
def one_way(u):
    return quad(lambda c: c * np.exp(-(c - u)**2) / np.sqrt(PI), 0, 12)[0]


for gamma in (0.003, 0.03):
    drift = brentq(lambda u: one_way(-u) - (1 - gamma) * one_way(u), 0, 0.2)
    assert abs(drift / wall_speed(gamma, 2 / np.sqrt(PI)) - 1) < 1e-3

# --- wall law and diffusion together against one-speed transport
mfp_test, gamma_test = 0.1, 0.5
tau_transport = transport_lifetime(gamma_test, mfp_test, 400)
B_test = wall_speed(gamma_test, 1.0) * 3 / mfp_test
B_naive = gamma_test / 4 * 3 / mfp_test
dev_law = slab_root(B_test)[0]**-2 / tau_transport - 1
dev_naive = slab_root(B_naive)[0]**-2 / tau_transport - 1
assert abs(dev_law) < 0.02 and abs(dev_naive) > 0.05

# --- root finder against the arctangent form, over 16 decades
max_steps = 0
for B in np.logspace(-8, 8, 65):
    for mode in range(3):
        x, steps = slab_root(B, mode)
        ref = brentq(lambda q: q - mode * PI - np.arctan(B / q),
                     max(mode * PI, 1e-12), mode * PI + PI / 2, xtol=1e-16)
        assert abs(x / ref - 1) < 1e-12
        if mode == 0:
            max_steps = max(max_steps, steps)

# --- roots, mode weight, mean survival time and bounds by diagonalization
B_scan = np.logspace(-2, 3, 41)
x2_scan = []
for B in B_scan:
    rates, vectors = slab_modes(B, B)
    x = slab_root(B)[0]
    assert abs(rates[0] / x**2 - 1) < 1e-7
    assert abs(rates[2] / slab_root(B, 1)[0]**2 - 1) < 1e-7
    share = (vectors[:, 0] @ uniform)**2 / 2
    formula = 2 * np.sin(x)**2 / (x**2 * (1 + np.sin(2 * x) / (2 * x)))
    assert abs(share - formula) < 1e-7
    survival = uniform @ np.linalg.solve(slab_matrix(B, B), uniform) / 2
    assert abs(survival / (1 / 3 + 1 / B) - 1) < 1e-7
    assert survival < 1 / rates[0] < 4 / PI**2 + 1 / B
    x2_scan.append(rates[0])
x2_scan = np.array(x2_scan)

# --- error curve: closed form, concavity, tangent bound, maximum
E_scan = x2_scan * (4 / PI**2 + 1 / B_scan) - 1
x_scan, u_scan = np.sqrt(x2_scan), x2_scan / PI**2
closed = 4 * x2_scan / PI**2 + x_scan / np.tan(x_scan) - 1
assert np.max(np.abs(E_scan - closed)) < 1e-7
chord = np.diff(E_scan) / np.diff(u_scan)
assert np.all(np.diff(chord) < 0)
for q in (0.4, 1.0, 1.5):
    u = mp.mpf(q)**2 / mp.pi**2
    series = 1 - 2 * mp.nsum(lambda n: u / (n**2 - u), [1, mp.inf])
    assert abs(series - q * mp.cot(q)) < 1e-9
xt = 3 * PI / 8
ut = xt**2 / PI**2
bound = xt / (2 * np.tan(xt)) + xt**2 / (2 * np.sin(xt)**2) - 1


def error_of_u(u):
    return 4 * u + mp.pi * mp.sqrt(u) * mp.cot(mp.pi * mp.sqrt(u)) - 1


tangent_slope = float(mp.diff(error_of_u, ut))
assert tangent_slope < 0
assert abs(float(error_of_u(ut)) - ut * tangent_slope - bound) < 1e-9
assert np.all(E_scan <= bound + tangent_slope * u_scan + 1e-9)
assert np.all(E_scan > 0) and bound < 0.0571
x_max = brentq(lambda q: 8 * q / PI**2 + 1 / np.tan(q)
               - q / np.sin(q)**2, 1.0, 1.3)
E_max = 4 * x_max**2 / PI**2 + x_max / np.tan(x_max) - 1
search = minimize_scalar(
    lambda t: 1 - slab_modes(np.exp(t), np.exp(t))[0][0]
    * (4 / PI**2 + np.exp(-t)), bounds=(-3, 5), method="bounded")
assert abs(-search.fun - E_max) < 1e-8

# --- inverse use: inferred over true wall speed
ratio = (1 / B_scan) / (1 / x2_scan - 4 / PI**2)
ratio = 1 / (ratio * 1.0)
ratio = 1 / ((1 / x2_scan - 4 / PI**2) * B_scan)
assert np.all(np.diff(ratio) > 0) and np.all(ratio > 1)
assert ratio[-1] < PI**2 / 8 and ratio[-1] > 0.99 * PI**2 / 8
assert np.max(np.abs(ratio - 1 - E_scan / (1 - 4 * u_scan))) < 1e-6

# --- worked example: N atoms in N2 between parallel plates
gap, pressure, T, D = 3.0, 1.0, 300.0, 250.0      # cm, Torr, K, cm2/s
a = gap / 2
radius, flow = 15.0, 100.0                        # cm, sccm (outflow at mean composition)
k3, fraction = 4e-33, 0.01                        # cm6/s, N per gas particle
T_hot, E_act = 400.0, 0.1                         # K, eV
mass_N = 14.007 * const.atomic_mass


def mean_speed(temp):
    return 100 * np.sqrt(8 * const.k * temp / (PI * mass_N))


def lifetime_ms(temp, gamma):
    diff = D * (temp / T)**1.75
    B = wall_speed(gamma, mean_speed(temp)) * a / diff
    return 1e3 * a**2 / (diff * slab_root(B)[0]**2)


vbar = mean_speed(T)
mfp = 3 * D / vbar
gas = pressure * const.torr / (const.k * T) * 1e-6
rate_gas = 2 * k3 * gas * fraction * gas
volume = PI * radius**2 * gap
rate_flow = flow / 60 * (const.atm / const.torr) / pressure * T / 273.15
rate_flow /= volume
activation = np.exp(E_act * const.e / const.k * (1 / T - 1 / T_hot))

print(f"max Newton steps, B=1e-8..1e8: {max_steps}")
print(f"transport test gamma=0.5, mfp/a=0.1: tau={tau_transport:.4f} a2/D")
print(f"  deviation, s with (2-gamma): {100*dev_law:.2f} %")
print(f"  deviation, s = gamma vbar/4: {100*dev_naive:.2f} %")
print("B, x, tau, tau_sum (a2/D), error (%), s_inferred/s:")
for B in (0.01, 0.1, 1.0, 10.0, 100.0):
    x = slab_root(B)[0]
    tsum = 4 / PI**2 + 1 / B
    inferred = 1 / (B * (1 / x**2 - 4 / PI**2))
    print(f"  {B:g} {x:.5f} {x**-2:.5f} {tsum:.5f} "
          f"{100*(tsum*x*x-1):.3f} {inferred:.4f}")
print(f"largest error: {100*E_max:.3f} % at x={x_max:.4f}, "
      f"B={x_max*np.tan(x_max):.3f}")
print(f"tangent bound on error: {100*bound:.3f} %")
print(f"tangent slope dE/du at x=3pi/8: {tangent_slope:.5f}")
print(f"limit of s_inferred/s, pi^2/8: {PI**2/8:.4f}")
print(f"gap {gap} cm, p {pressure} Torr, T {T} K, D {D} cm2/s")
print(f"mean speed of N: {vbar:.4g} cm/s; mean free path {mfp:.4f} cm")
print(f"gas density: {gas:.3e} cm^-3")
print(f"diffusion time L2/(pi2 D): {1e3*gap**2/(PI**2*D):.3f} ms")

speeds = []
for name, gamma in (("SiO2", 3e-4), ("recombining", 0.03)):
    s = wall_speed(gamma, vbar)
    speeds.append(s)
    B = s * a / D
    x = slab_root(B)[0]
    tau = a**2 / (D * x**2)
    tau_sum = gap**2 / (PI**2 * D) + gap / (2 * s)
    next_tau = a**2 / (D * slab_root(B, 1)[0]**2)
    share = 2 * np.sin(x)**2 / (x**2 * (1 + np.sin(2 * x) / (2 * x)))
    s_inf = a / (tau - 4 * a**2 / (PI**2 * D))
    gamma_inf = 4 * s_inf / (vbar + 2 * s_inf)
    kinetic = transport_lifetime(gamma, mfp / a, 1000) * x**2 - 1
    assert abs(kinetic) < 0.005
    B_side = s * radius / D
    y = disk_root(B_side)
    assert abs(disk_rate(B_side) / y**2 - 1) < 1e-7
    rate_side = D * y**2 / radius**2
    hot = lifetime_ms(T_hot, gamma)
    hot_act = lifetime_ms(T_hot, gamma * activation)
    print(f"{name} wall: gamma={gamma:g}, s={s:.3f} cm/s, B={B:.5f}")
    print(f"  x={x:.5f}, surface time L/(2s)={1e3*gap/(2*s):.3f} ms")
    print(f"  tau={1e3*tau:.3f} ms, tau_sum={1e3*tau_sum:.3f} ms, "
          f"error={100*(tau_sum/tau-1):.3f} %")
    print(f"  next even mode {1e3*next_tau:.3f} ms; "
          f"fundamental share {share:.4f}")
    print(f"  gamma inferred by sum rule: {gamma_inf:.4e}")
    print(f"  one-speed kinetic change of tau: {100*kinetic:.3f} %")
    print(f"  side wall adds to late loss rate: {100*rate_side*tau:.2f} %")
    print(f"  three-body adds: {100*rate_gas*tau:.3f} %; "
          f"flow adds: {100*rate_flow*tau:.2f} %")
    print(f"  tau at {T_hot:.0f} K: {hot:.3f} ms; "
          f"activated gamma: {hot_act:.3f} ms")

# --- one wall of each kind
s1, s2 = speeds
k = brentq(lambda q: q * gap - np.arctan(s1 / (D * q))
           - np.arctan(s2 / (D * q)), 1e-9, PI / gap)
tau_mixed = 1 / (D * k**2)
rates = slab_modes(s1 * a / D, s2 * a / D)[0]
assert abs(tau_mixed * rates[0] * D / a**2 - 1) < 1e-7
sum_mixed = gap**2 / (PI**2 * D) + gap / (s1 + s2)
assert abs(sum_mixed / tau_mixed - 1) > 0.06
print(f"unequal walls: k={k:.5f} 1/cm, tau={1e3*tau_mixed:.3f} ms")
print(f"  sum rule {1e3*sum_mixed:.3f} ms, "
      f"error {100*(sum_mixed/tau_mixed-1):.2f} %")
print(f"side radius {radius} cm, flow {flow} sccm, k3 {k3:g} cm6/s")
print(f"N fraction {fraction}, activation {E_act} eV, "
      f"gamma factor {activation:.3f}")
print(f"three-body rate {rate_gas:.4f} 1/s, flow rate {rate_flow:.4f} 1/s")
print("OK")
```

It prints:

```
max Newton steps, B=1e-8..1e8: 4
transport test gamma=0.5, mfp/a=0.1: tau=0.5833 a2/D
  deviation, s with (2-gamma): -0.69 %
  deviation, s = gamma vbar/4: 9.85 %
B, x, tau, tau_sum (a2/D), error (%), s_inferred/s:
  0.01 0.09983 100.33356 100.40528 0.071 1.0007
  0.1 0.31105 10.33550 10.40528 0.675 1.0070
  1 0.86033 1.35103 1.40528 4.016 1.0574
  10 1.42887 0.48980 0.50528 3.162 1.1833
  100 1.55525 0.41343 0.41528 0.449 1.2277
largest error: 5.065 % at x=1.1482, B=2.553
tangent bound on error: 5.701 %
tangent slope dE/du at x=3pi/8: -0.04643
limit of s_inferred/s, pi^2/8: 1.2337
gap 3.0 cm, p 1.0 Torr, T 300.0 K, D 250.0 cm2/s
mean speed of N: 6.734e+04 cm/s; mean free path 0.0111 cm
gas density: 3.219e+16 cm^-3
diffusion time L2/(pi2 D): 3.648 ms
SiO2 wall: gamma=0.0003, s=5.051 cm/s, B=0.03031
  x=0.17322, surface time L/(2s)=296.954 ms
  tau=299.960 ms, tau_sum=300.602 ms, error=0.214 %
  next even mode 0.906 ms; fundamental share 1.0000
  gamma inferred by sum rule: 3.0065e-04
  one-speed kinetic change of tau: 0.001 %
  side wall adds to late loss rate: 18.75 %
  three-body adds: 2.486 %; flow adds: 19.68 %
  tau at 400 K: 258.986 ms; activated gamma: 99.574 ms
recombining wall: gamma=0.03, s=512.744 cm/s, B=3.07646
  x=1.19913, surface time L/(2s)=2.925 ms
  tau=6.259 ms, tau_sum=6.573 ms, error=5.016 %
  next even mode 0.617 ms; fundamental share 0.9417
  gamma inferred by sum rule: 3.3546e-02
  one-speed kinetic change of tau: 0.044 %
  side wall adds to late loss rate: 3.77 %
  three-body adds: 0.052 %; flow adds: 0.41 %
  tau at 400 K: 4.512 ms; activated gamma: 3.016 ms
unequal walls: k=0.46395 1/cm, tau=18.583 ms
  sum rule 9.441 ms, error -49.19 %
side radius 15.0 cm, flow 100.0 sccm, k3 4e-33 cm6/s
N fraction 0.01, activation 0.1 eV, gamma factor 2.630
three-body rate 0.0829 1/s, flow rate 0.6560 1/s
OK
```
